**Relaxons, dynamic thermal conductivity and its sum rule**

**1. Premises and conventions**

A crystal of volume 𝒱 has a finite set of phonon modes ν with frequencies ω_ν > 0. The x component of the group velocity is v_ν. At temperature T the equilibrium occupation is

n_ν = 1/(exp(ħω_ν/kT) − 1), and s_ν = √(n_ν(n_ν+1)).

Time dependence is e^(−iwt), with w the angular frequency of the drive. All sums over ν run over all modes.

(P1) Linear collisions. Write a small deviation from equilibrium as δn_ν = s_ν² F_ν. Collisions change the occupation at the rate −Σ_ν' A_νν' F_ν', with A real and symmetric.

(P2) Energy conservation. Collisions leave an equilibrium distribution at any slightly shifted temperature unchanged.

(P3) Reversal. Each mode ν has a partner ν̄ with ω_ν̄ = ω_ν and v_ν̄ = −v_ν, and A_ν̄ν̄' = A_νν', where both indices on the left are reversed.

(P4) Decay. The matrix S defined in section 3 has no negative eigenvalue, and its eigenvalues for odd vectors are strictly positive. Hence no flux-carrying deviation lives forever.

(P5) Drive. The temperature is T + xG e^(−iwt), with G small and uniform. The source that maintains it feeds each mode at the rate (∂n_ν/∂T) ∂T(x,t)/∂t.

**2. The driven equation**

Split the occupation into the local equilibrium at T(x,t) and a uniform deviation δn_ν(t). To first order in G:

- the time derivative of the local equilibrium is cancelled by the source (P5);
- the collision term of the local equilibrium vanishes (P2);
- the drift term is v_ν G e^(−iwt) ∂n_ν/∂T.

Differentiating the Bose function gives

∂n_ν/∂T = s_ν² ħω_ν/(kT²).

With the common factor e^(−iwt) removed, the Peierls-Boltzmann equation is

−iw s_ν² F_ν + Σ_ν' A_νν' F_ν' = −s_ν² ħω_ν v_ν G/(kT²).  (1)

**3. Symmetric form**

Set g_ν = s_ν F_ν, so δn_ν = s_ν g_ν. Divide (1) by s_ν:

Σ_ν' (S_νν' − iw δ_νν') g_ν' = −s_ν ħω_ν v_ν G/(kT²),  S_νν' = A_νν'/(s_ν s_ν').  (2)

The denominator s_ν s_ν' is √(n_ν(n_ν+1) n_ν'(n_ν'+1)). S is real and symmetric because A is. It therefore has a complete orthonormal set of real eigenvectors, the relaxons θ_m:

Σ_ν' S_νν' θ_m,ν' = θ_m,ν/τ_m,  ⟨θ_m|θ_m'⟩ = Σ_ν θ_m,ν θ_m',ν = δ_mm'.

A zero eigenvalue is written 1/τ_m = 0. Without drive, (2) in the time domain reads dg/dt = −Sg, so the amplitude of relaxon m decays as exp(−t/τ_m).

The heat capacity of one mode and that per volume are

C_ν = ħω_ν ∂n_ν/∂T = s_ν² (ħω_ν)²/(kT²),  C = (1/𝒱) Σ_ν C_ν.

Define the energy vector

θ_0,ν = s_ν ħω_ν/√(kT²𝒱C).

Its norm is 1, since Σ_ν s_ν²(ħω_ν)² = kT²𝒱C. A temperature shift δT produces F_ν = ħω_ν δT/(kT²). By (P2), Σ_ν' A_νν' ħω_ν' = 0, and therefore Sθ_0 = 0. The energy vector is a relaxon with zero decay rate.

**4. Parity**

Let P exchange each mode with its partner. By (P3), S commutes with P, so every θ_m can be chosen even or odd, also within a degenerate eigenspace. The vector θ_0 is even because it depends on ν through ω_ν alone. Velocity is odd, so the vector vθ_0 with components v_ν θ_0,ν is odd. Define

V_m = ⟨θ_0|v|θ_m⟩ = Σ_ν θ_0,ν v_ν θ_m,ν.

The sum over an odd summand vanishes, hence V_m = 0 for every even relaxon, including m = 0. Odd relaxons alone can contribute to what follows.

**5. Solving for the conductivity**

The right side of (2) is −G √(𝒱C/(kT²)) v_ν θ_0,ν. Expand g = Σ_m g_m θ_m and project (2) on θ_m:

(1/τ_m − iw) g_m = −G √(𝒱C/(kT²)) V_m.  (3)

For w ≠ 0 the even amplitudes are zero. The state at w = 0 is taken as the limit w → 0. For odd m,

g_m = −G √(𝒱C/(kT²)) V_m τ_m/(1 − iwτ_m).

The local equilibrium carries no flux, because its contributions from ν and ν̄ cancel. The heat flux is thus

Q = (1/𝒱) Σ_ν ħω_ν v_ν s_ν g_ν = √(kT²C/𝒱) Σ_m V_m g_m.

With κ(w) = −Q/G, the two square roots multiply to C:

**κ(w) = C Σ_(m odd) V_m² τ_m/(1 − iwτ_m).**  (4)

Here κ is the xx component of the conductivity tensor. Its real part is

Re κ(w) = C Σ_(m odd) V_m² τ_m/(1 + w²τ_m²),  (5)

a sum of non-negative Lorentzians centred at w = 0.

**6. Sum rule**

By (P4) each τ_m in (5) is finite and positive. With u = wτ_m,

∫₀^∞ τ_m dw/(1 + w²τ_m²) = ∫₀^∞ du/(1 + u²) = π/2.

The lifetime drops out. Since the sum over modes is finite, it may be integrated term by term:

∫₀^∞ Re κ dw = (π/2) C Σ_m V_m².

The even relaxons have been restored at no cost, since their V_m vanish. V_m is the component of vθ_0 along θ_m, so completeness gives

Σ_m V_m² = ⟨vθ_0|vθ_0⟩ = Σ_ν θ_0,ν² v_ν² = (1/(𝒱C)) Σ_ν C_ν v_ν².

Therefore

**∫₀^∞ Re κ(w) dw = (π/2) D,  D = (1/𝒱) Σ_ν C_ν v_ν².**  (6)

The integral runs over angular frequency, and v_ν is the x component of velocity. D contains T, frequencies and velocities but no element of A. At fixed T, ω_ν and v_ν, every collision matrix that obeys the premises gives the same area.

**7. Where the scattering does enter**

In the time domain (4) is the transform of a decaying memory function:

κ(w) = ∫₀^∞ K(t) e^(iwt) dt,  K(t) = C Σ_m V_m² exp(−t/τ_m).

Its initial value K(0) = D is set before any collision acts; the later decay depends on S. For w → ∞, (4) gives

w Im κ → D,  w² Re κ → C Σ_m V_m²/τ_m = C ⟨vθ_0|S|vθ_0⟩.

The first limit is independent of scattering, while the second depends on it. Scattering redistributes a fixed area over frequency.

**8. Illustration: a graphene-like model sheet at 300 K**

For a sheet, 𝒱 is replaced by the area, so κ is a sheet conductivity in W/K. The model has three isotropic branches b = L, T, Z filling a disc of wavevectors q < q_D. All its parameters are assumed:

- q_D = 15 nm⁻¹;
- L: ω = c_L q, c_L = 20000 m/s;
- T: ω = c_T q, c_T = 13000 m/s;
- Z: ω = βq², β = 6 × 10⁻⁷ m²/s.

*Mode sums.* Replace (1/area) Σ_q by ∫d²q/(2π)². The angular average of cos² is 1/2. With x = q/q_D, y_b = ħω_b/(kT) and u_b = dω_b/dq,

D_b = (k q_D²/4π) ∫₀¹ x u_b² [(y_b/2)/sinh(y_b/2)]² dx.

The bracket squared is C_ν/k, because s_ν² = 1/(4 sinh²(y/2)). Results:

D_L = 1.17 × 10⁴ W/(K s)
D_T = 9460 W/(K s)
D_Z = 1.30 × 10⁴ W/(K s)
D = D_L + D_T + D_Z = 3.42 × 10⁴ W/(K s)

*Collisions.* Let |b⟩ be the normalised part of vθ_0 on branch b. Then vθ_0 = Σ_b √(D_b/C) |b⟩. Assume that S maps the span of these three vectors into itself, with the matrix γM in the order L, T, Z:

M = [[4, −g, −g], [−g, 3, −g], [−g, −g, 2]].

The assumed rate scale is γ = 2 × 10¹⁰ s⁻¹, and the assumed coupling is g = 1. The orthogonal complement of the span is also invariant, because S is symmetric, and it has no overlap with vθ_0. Three relaxons therefore suffice. If M has eigenvalues λ_m and orthonormal eigenvectors a_m, then

τ_m = 1/(γλ_m),  C V_m² = (Σ_b a_m,b √D_b)² = D p_m.

| relaxon | τ_m in ps | weight p_m |
|---|---|---|
| 1 | 63.6 | 0.946 |
| 2 | 14.1 | 0.0183 |
| 3 | 10.7 | 0.0353 |

*Comparison.* Set g = 0 with all else unchanged. The branches are then themselves the relaxons, with the diagonal rates of γM. Equation (5) gives, at w = 0 and at w = 10¹¹ s⁻¹:

| quantity | g = 1 | g = 0 |
|---|---|---|
| κ(0) in W/K | 2.08 × 10⁻⁶ | 6.29 × 10⁻⁷ |
| Re κ(w) in W/K | 5.85 × 10⁻⁸ | 1.44 × 10⁻⁷ |
| ∫₀^∞ Re κ dw in W/(K s) | 5.37 × 10⁴ | 5.37 × 10⁴ |

In this model, coupling the branches raises the static conductivity and lowers Re κ at the higher frequency. The area under both curves is (π/2)D, as (6) requires.